# Normal-emission photoemission linewidth from hole and photoelectron lifetimes: a program that tests the result

```python
"""Normal-emission photoemission linewidth at fixed photon energy.
Result under test (full widths at half maximum):
    W = (Gh/|vh| + Ge/|ve|) / |1/vh - 1/ve|
Gh, Ge : energy widths of the hole and of the photoelectron
vh, ve : signed band velocities along the outward surface normal
Working units: eV, nm, fs (a velocity of 1 nm/fs is 1e6 m/s).
Spectra are built numerically and their widths are measured, then compared
with W. The example uses rough model values in the regime of Rh d bands.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

HBAR = const.hbar / const.e * 1e15                            # eV fs
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18        # eV nm^2
KB = const.k / const.e                                        # eV/K


def linewidth(gh, ge, vh, ve):
    return (gh / abs(vh) + ge / abs(ve)) / abs(1 / vh - 1 / ve)


def measured_fwhm(func, low, high, points=401):
    """Full width at half maximum of the highest peak in a window."""
    x = np.linspace(low, high, points)
    y = np.array([func(value) for value in x])
    top = int(np.argmax(y))
    assert 0 < top < points - 1
    peak = minimize_scalar(lambda e: -func(e), method="bounded",
                           bounds=(x[top - 1], x[top + 1]),
                           options={"xatol": 1e-8})
    half = max(-peak.fun, y[top]) / 2
    assert y[0] < half and y[-1] < half
    left = right = top
    while y[left] > half:
        left -= 1
    while y[right] > half:
        right += 1
    a = brentq(lambda e: func(e) - half, x[left], x[left + 1])
    b = brentq(lambda e: func(e) - half, x[right - 1], x[right])
    return b - a


# --- Quasiparticle width and momentum width from a pole self-energy ---------
def sigma(energy):
    return 3.0**2 / (energy + 12.0 - 1.0j)


E_QP, V_BARE = -2.0, 0.35
bare_level = E_QP - sigma(E_QP).real


def hole_spectrum(energy, k):
    return (1 / (energy - bare_level - HBAR * V_BARE * k
                 - sigma(energy))).imag / np.pi


def qp_energy(k):
    return brentq(lambda e: e - bare_level - HBAR * V_BARE * k
                  - sigma(e).real, -4.0, -0.5)


slope = (sigma(E_QP + 1e-4).real - sigma(E_QP - 1e-4).real) / 2e-4
z_factor = 1 / (1 - slope)
gamma_formula = 2 * z_factor * abs(sigma(E_QP).imag)
gamma_measured = measured_fwhm(lambda e: hole_spectrum(e, 0.0), -3.0, -1.0)
v_qp = (qp_energy(0.01) - qp_energy(-0.01)) / (0.02 * HBAR)
k_width = measured_fwhm(lambda k: hole_spectrum(E_QP, k), -3.0, 3.0)
# Tolerance 1%: the self-energy is not exactly linear across the peak.
assert abs(gamma_measured / gamma_formula - 1) < 0.01
assert abs(k_width * HBAR * v_qp / gamma_measured - 1) < 0.01

# --- Half-space matrix element: half intensity at a mismatch of kappa -------
kappa_test = 0.7


def matrix_element_squared(mismatch):
    re = quad(lambda z: np.exp(kappa_test * z) * np.cos(mismatch * z),
              -60, 0, limit=300)[0]
    im = quad(lambda z: np.exp(kappa_test * z) * np.sin(mismatch * z),
              -60, 0, limit=300)[0]
    return re**2 + im**2


for multiple in (1.0, 3.0):
    ratio = (matrix_element_squared(multiple * kappa_test)
             / matrix_element_squared(0.0))
    assert abs(ratio - 1 / (1 + multiple**2)) < 1e-6

# --- Momentum integral for linear bands, several sign and size relations ----
count = 4000
angle = (np.arange(count) + 0.5) * np.pi / count - np.pi / 2
tangent = np.tan(angle)


def linear_band_intensity(d_final, d_photon, gh, ge, vh, ve):
    """Integral over k; k = ke + kappa*tan(angle) absorbs |M|^2 dk."""
    kappa = ge / (2 * HBAR * abs(ve))
    k = d_final / (HBAR * ve) + kappa * tangent
    detuning = d_final - d_photon - HBAR * vh * k
    return np.mean(gh / (2 * np.pi) / (detuning**2 + gh**2 / 4))


cases = [(0.2, 4.0, 0.3, 4.0), (0.2, 4.0, -0.3, 4.0), (1.0, 0.2, -1.0, 2.0),
         (0.2, 0.5, 1.5, 2.0), (0.3, 0.5, 3.0, 2.0)]
worst_linear = 0.0
for case in cases:
    predicted = linewidth(*case)
    span = 4 * predicted                       # search window only
    found = measured_fwhm(
        lambda e: linear_band_intensity(e, 0.0, *case), -span, span)
    worst_linear = max(worst_linear, abs(found / predicted - 1))
    gh, ge, vh, ve = case
    fixed_final = gh + abs(vh / ve) * ge
    found_final = measured_fwhm(
        lambda w: linear_band_intensity(0.0, w, *case),
        -4 * fixed_final, 4 * fixed_final)
    assert abs(found_final / fixed_final - 1) < 1e-4
    if case == cases[2]:
        narrow_width, narrow_gh, narrow_ge = found, gh, ge
assert worst_linear < 1e-4
assert narrow_ge < narrow_width < narrow_gh

# --- Worked example: rough values in the regime of Rh d-band emission -------
PHOTON, INNER, SPACING = 40.0, 10.0, 0.22      # eV, eV, nm
CENTRE, BANDWIDTH = -2.0, 2.0                  # eV from the Fermi level
GH, GE = 0.2, 4.0                              # eV


def final_k(initial_energy, width=0.0):
    return np.sqrt((PHOTON + initial_energy + INNER + 0.5j * width) / KIN)


def crossing(hop):
    """Direct transition: initial energy, k, hole and electron velocity."""
    energy = brentq(lambda e: e - CENTRE - 2 * hop
                    * np.cos(final_k(e).real * SPACING), -3.0, -1.0)
    k = final_k(energy).real
    v_hole = -2 * hop * SPACING * np.sin(k * SPACING) / HBAR
    return energy, k, v_hole, 2 * KIN * k / HBAR


def layer_intensity(energy, hop, gh, ge, layers, top_factor=1.0):
    """Semi-infinite layered crystal solved directly (hole reflection,
    curved bands and discrete layers included)."""
    k = final_k(energy, ge)
    depth = np.arange(layers) * SPACING
    wave = np.exp(-1j * k.real * depth - k.imag * depth)
    wave[0] *= top_factor
    bands = np.zeros((3, layers), dtype=complex)
    bands[0, 1:] = -hop
    bands[1, :] = energy - CENTRE + 0.5j * gh
    bands[2, :-1] = -hop
    response = solve_banded((1, 1), bands, wave)
    return -np.vdot(wave, response).imag / np.pi


results = {}
LONG_LIFE = 0.05                               # both widths scaled down
for name, hop in (("vh>0", -BANDWIDTH / 4), ("vh<0", BANDWIDTH / 4)):
    e0, k0, vh, ve = crossing(hop)
    width = linewidth(GH, GE, vh, ve)
    small = LONG_LIFE * width
    limit = measured_fwhm(
        lambda e: layer_intensity(e, hop, LONG_LIFE * GH, LONG_LIFE * GE,
                                  3000), e0 - 5 * small, e0 + 5 * small, 201)
    # Tolerance 1%: remaining curvature and reflection at finite lifetime.
    assert abs(limit / small - 1) < 0.01
    full = measured_fwhm(lambda e: layer_intensity(e, hop, GH, GE, 400),
                         -4.5, -0.1)
    varying = measured_fwhm(
        lambda e: layer_intensity(e, hop, GH * (e / e0)**2, GE, 400),
        -4.5, -0.1)
    surface = measured_fwhm(
        lambda e: layer_intensity(e, hop, GH, GE, 400, 1.2), -4.5, -0.1)
    results[name] = dict(e0=e0, k0=k0, vh=vh, ve=ve, width=width,
                         limit=limit / small, full=full, varying=varying,
                         surface=surface)
assert results["vh>0"]["vh"] > 0 > results["vh<0"]["vh"]

# Photoelectron damping from complex k against the velocity formula.
ref = results["vh>0"]
kappa_exact = final_k(ref["e0"], GE).imag
kappa_formula = GE / (2 * HBAR * ref["ve"])
assert abs(kappa_exact / kappa_formula - 1) < 0.005

# Other neglected effects, sized with rough inputs.
COUPLING, TEMPERATURE, FOURIER = 0.4, 300.0, 2.0
phonon = 2 * np.pi * COUPLING * KB * TEMPERATURE
phonon_width = linewidth(GH + phonon, GE, ref["vh"], ref["ve"])
waves = ref["k0"] + np.arange(-4, 5) * 2 * np.pi / SPACING
matrix = np.diag(KIN * waves**2) + FOURIER * (np.ones((9, 9)) - np.eye(9))
vectors = np.linalg.eigh(matrix)[1]
state = vectors[:, np.argmax(abs(vectors[4]))]
ve_lattice = 2 * KIN * np.sum(state**2 * waves) / HBAR
WORK, ACCEPT = 5.0, 1.0
k_parallel = (np.sqrt((PHOTON + ref["e0"] - WORK) / KIN)
              * np.sin(np.radians(ACCEPT)))
angle_shift = BANDWIDTH / 4 * (k_parallel * SPACING)**2

print("TESTS")
print(f"pole self-energy: Z = {z_factor:.4f}")
print(f"  width 2Z|Im Sigma| = {gamma_formula:.4f} eV")
print(f"  width measured on spectrum = {gamma_measured:.4f} eV")
print(f"  momentum width measured = {k_width:.4f} 1/nm")
print(f"  width/(hbar*velocity) = {gamma_measured/(HBAR*v_qp):.4f} 1/nm")
print(f"linear bands, worst relative error = {worst_linear:.1e}")
print(f"narrowing case: Gh = {narrow_gh:.2f} eV, Ge = {narrow_ge:.2f} eV,"
      f" W = {narrow_width:.4f} eV")
print("EXAMPLE INPUTS (rough, Rh d-band regime)")
print(f"photon energy = {PHOTON:.1f} eV")
print(f"final-band bottom below Fermi level = {INNER:.1f} eV")
print(f"layer spacing = {SPACING:.2f} nm")
print(f"hole band centre = {CENTRE:.1f} eV, full width = {BANDWIDTH:.1f} eV")
print(f"Gh = {GH:.2f} eV, Ge = {GE:.2f} eV")
print("EXAMPLE RESULTS")
print(f"escape length hbar*ve/Ge = {HBAR*ref['ve']/GE:.3f} nm")
print(f"kappa: complex k {kappa_exact:.4f}, formula {kappa_formula:.4f} 1/nm")
print(f"hole momentum width = {GH/(HBAR*ref['vh']):.3f} 1/nm")
print(f"photoelectron momentum width = {2*kappa_formula:.3f} 1/nm")
for name, r in results.items():
    factor = 1 / abs(1 - r["vh"] / r["ve"])
    print(f"case {name}: initial energy = {r['e0']:.3f} eV,"
          f" k = {r['k0']:.3f} 1/nm")
    print(f"  vh = {r['vh']:.4f} nm/fs, ve = {r['ve']:.4f} nm/fs")
    print(f"  hole part = {GH*factor:.4f} eV, photoelectron part ="
          f" {GE*abs(r['vh']/r['ve'])*factor:.4f} eV")
    print(f"  linewidth W = {r['width']:.4f} eV")
    print(f"  hbar/W = {HBAR/r['width']:.3f} fs")
    print(f"  layered crystal/formula, widths x {LONG_LIFE:.2f}:"
          f" {r['limit']:.5f}")
    print(f"  layered crystal, actual widths = {r['full']:.4f} eV")
    print(f"  same, Gh growing as energy squared = {r['varying']:.4f} eV")
    print(f"  same, top-layer amplitude x 1.2 = {r['surface']:.4f} eV")
print(f"true hole lifetime hbar/Gh = {HBAR/GH:.3f} fs")
print("OTHER NEGLECTED EFFECTS (case vh>0)")
print(f"phonon width (high-T form), coupling {COUPLING:.1f}, {TEMPERATURE:.0f} K"
      f" = {phonon:.4f} eV")
print(f"  W with phonon width added to Gh = {phonon_width:.4f} eV")
print(f"ve change, {FOURIER:.0f} eV potential varying along z only ="
      f" {100*(ve_lattice/ref['ve']-1):.2f} %")
print(f"  W with changed ve = {linewidth(GH, GE, ref['vh'], ve_lattice):.4f}"
      " eV")
print(f"hole energy shift at {ACCEPT:.0f} degree (work function"
      f" {WORK:.0f} eV) = {angle_shift:.4f} eV")
print("tests ok")
```

It prints:

```
TESTS
pole self-energy: Z = 0.9197
  width 2Z|Im Sigma| = 0.1639 eV
  width measured on spectrum = 0.1639 eV
  momentum width measured = 0.7736 1/nm
  width/(hbar*velocity) = 0.7734 1/nm
linear bands, worst relative error = 4.4e-16
narrowing case: Gh = 1.00 eV, Ge = 0.20 eV, W = 0.7333 eV
EXAMPLE INPUTS (rough, Rh d-band regime)
photon energy = 40.0 eV
final-band bottom below Fermi level = 10.0 eV
layer spacing = 0.22 nm
hole band centre = -2.0 eV, full width = 2.0 eV
Gh = 0.20 eV, Ge = 4.00 eV
EXAMPLE RESULTS
escape length hbar*ve/Ge = 0.676 nm
kappa: complex k 0.7397, formula 0.7398 1/nm
hole momentum width = 0.910 1/nm
photoelectron momentum width = 1.480 1/nm
case vh>0: initial energy = -2.049 eV, k = 35.476 1/nm
  vh = 0.3338 nm/fs, ve = 4.1070 nm/fs
  hole part = 0.2177 eV, photoelectron part = 0.3539 eV
  linewidth W = 0.5716 eV
  hbar/W = 1.152 fs
  layered crystal/formula, widths x 0.05: 0.99995
  layered crystal, actual widths = 0.5592 eV
  same, Gh growing as energy squared = 0.5537 eV
  same, top-layer amplitude x 1.2 = 0.5600 eV
case vh<0: initial energy = -1.958 eV, k = 35.510 1/nm
  vh = -0.3339 nm/fs, ve = 4.1109 nm/fs
  hole part = 0.1850 eV, photoelectron part = 0.3005 eV
  linewidth W = 0.4855 eV
  hbar/W = 1.356 fs
  layered crystal/formula, widths x 0.05: 0.99996
  layered crystal, actual widths = 0.4774 eV
  same, Gh growing as energy squared = 0.4744 eV
  same, top-layer amplitude x 1.2 = 0.4801 eV
true hole lifetime hbar/Gh = 3.291 fs
OTHER NEGLECTED EFFECTS (case vh>0)
phonon width (high-T form), coupling 0.4, 300 K = 0.0650 eV
  W with phonon width added to Gh = 0.6423 eV
ve change, 2 eV potential varying along z only = -1.24 %
  W with changed ve = 0.5767 eV
hole energy shift at 1 degree (work function 5 eV) = 0.0064 eV
tests ok
```
